\section*{Born Mobility of Heavily Doped n-Type Silicon and Its Overestimate}

\section*{Question}

Silicon holds $10^{20}$ donors per cubic centimetre, each giving one electron to the conduction band. What mobility follows if the electrons scatter from Thomas--Fermi-screened donors in the first Born approximation? How does it scale with density, how does it compare with the measured room-temperature value of roughly $100\ \mathrm{cm^2/Vs}$, and which omissions account for the difference?

\section*{Answer: the model and its scales}

The derivation uses Hartree atomic units; lengths, energies and mobilities are quoted in nm, eV and $\mathrm{cm^2/Vs}$. All donors are ionized and randomly placed, so the electron density is $n=N$. The electrons form a degenerate gas in six parabolic valleys, and a collision leaves an electron in its valley.

The rough material inputs are $m_l=0.92$, $m_t=0.19$ and $\varepsilon=11.7$. In one valley $E=\sum_i k_i^2/(2m_i)$. Setting $k_i=\sqrt{m_i/m_d}\,\kappa_i$ with
\[
m_d=(m_lm_t^2)^{1/3}=0.321
\]
gives $E=\kappa^2/(2m_d)$ with unit Jacobian, so $m_d$ gives the correct state count. Using it in the scattering as well is an approximation, examined below. Acceleration involves the inverse mass, whose average over the valleys is isotropic:
\[
\frac1{m_c}=\frac13\left(\frac1{m_l}+\frac2{m_t}\right),\qquad m_c=0.258 .
\]

With two spins and six valleys,
\[
n=\frac{12}{(2\pi)^3}\frac{4\pi k_F^3}{3}=\frac{2k_F^3}{\pi^2},\qquad
k_F=\left(\frac{\pi^2n}{2}\right)^{1/3}.
\]
This gives $k_F=0.79\ \mathrm{nm^{-1}}$ and $E_F=k_F^2/(2m_d)=0.074$ eV, which is 2.86 times the thermal energy at 300 K. The gas is degenerate, but not strongly so.

\section*{The screened donor}

Let $U(r)$ be the potential energy of an electron near a donor. If $|U|$ is small compared with $E_F$ and $U$ varies slowly, the local density change is $\delta n=-gU$, where
\[
g=\frac{dn}{dE_F}=\frac{6k_F^2}{\pi^2}\frac{dk_F}{dE_F}=\frac{6m_dk_F}{\pi^2}.
\]
The electrostatic potential is $-U$, and its source is the donor charge minus $\delta n$. Poisson's equation becomes
\[
\nabla^2U=\frac{4\pi}{\varepsilon}\left[\delta(\mathbf r)+gU\right].
\]
With $q_s^2=4\pi g/\varepsilon$, the decaying solution and its Fourier transform are
\[
U(r)=-\frac{e^{-q_sr}}{\varepsilon r},\qquad
\tilde U(q)=-\frac{4\pi}{\varepsilon(q^2+q_s^2)} .
\]
The added electron number is $-g\tilde U(0)=4\pi g/(\varepsilon q_s^2)=1$, so the donor is neutralized. Here $1/q_s=0.565$ nm. Neither condition for the linear local response holds close to the donor: at this distance $|U|$ is already about $E_F$, and the screening length is shorter than $1/k_F=1.27$ nm. Thomas--Fermi screening is therefore a model assumption here, and later sections estimate some of its errors.

\section*{The Born mobility}

A field displaces the Fermi sphere, so the change in occupation varies as the cosine of the angle to the field. Scattering out removes this change, while scattering in restores a fraction $\cos\theta$ of it. The golden rule therefore carries the weight $1-\cos\theta$. With $c=\cos\theta$ and spin conserved,
\begin{align*}
\frac1\tau&=2\pi N\int\frac{d^3k'}{(2\pi)^3}|\tilde U|^2(1-c)\,\delta(E'-E)\\
&=\frac{Nm_dk_F}{2\pi}\int_{-1}^{1}dc\,(1-c)|\tilde U|^2 .
\end{align*}
Elastic scattering has $q^2=2k_F^2(1-c)$. Put $z=2k_F^2(1-c)/q_s^2$, which runs from 0 to $b=4k_F^2/q_s^2$:
\begin{align*}
\int_{-1}^{1}\frac{(1-c)\,dc}{[q_s^2+2k_F^2(1-c)]^2}
&=\frac1{4k_F^4}\int_0^b\frac{z\,dz}{(1+z)^2}=\frac{F(b)}{4k_F^4},\\
F(b)&=\ln(1+b)-\frac b{1+b}.
\end{align*}
The last integral uses $z/(1+z)^2=1/(1+z)-1/(1+z)^2$. Restoring the factor $16\pi^2/\varepsilon^2$,
\[
\frac1\tau=\frac{2\pi Nm_dF(b)}{\varepsilon^2k_F^3},\qquad \mu=\frac{\tau}{m_c}.
\]
Since $N/k_F^3=2/\pi^2$, this simplifies to
\begin{equation}
\mu=\frac{\pi\varepsilon^2}{4m_dm_cF(b)},\qquad
b=\frac{\pi k_Fa^*}{6},\qquad a^*=\frac{\varepsilon}{m_d}.
\label{mu}
\end{equation}
The form of $b$ follows from $q_s^2=24k_F/(\pi a^*)$.

With $a^*=1.93$ nm, $b=\pi(0.79)(1.93)/6\approx0.80$ and $F=0.143$. Equation~(\ref{mu}) gives
\[
\mu\approx\frac{\pi(11.7)^2}{4(0.321)(0.258)(0.143)}\approx9.08\times10^3\ \text{a.u.},
\]
or $386\ \mathrm{cm^2/Vs}$. The relaxation time is 56.7 fs. The model thus overestimates the rough measured mobility by a factor of about 3.9. The reference value of 100 is a round figure on the high side: common fits to data for phosphorus- and arsenic-doped silicon give about 60 to 80 $\mathrm{cm^2/Vs}$ at this density. Against those values the overestimate is a factor of five to six, and the gap left at the end is correspondingly larger.

\section*{How it scales}

At fixed masses and permittivity, density enters (\ref{mu}) through $F(b)$ alone, with $b\propto N^{1/3}$. The growth in the number of donors is offset by the factor $k_F^{-3}$. From $F'(b)=b/(1+b)^2$, the local exponent is
\[
\frac{d\ln\mu}{d\ln N}=-\frac13\frac{b^2}{(1+b)^2F(b)}\approx-0.46
\]
at $b=0.797$. A small doubling exercise shows its size: $2^{-0.46}\approx0.73$, so doubling the density lowers the model mobility by roughly a quarter.

For $b\ll1$, $F\approx b^2/2$ and $\mu\propto N^{-2/3}$. For $b\gg1$, $F\approx\ln b-1$ and the mobility falls only logarithmically. The first limit is formal for this problem. Small $b$ means small $k_Fa^*$, hence strong scattering, for which the Born approximation is poor. Large $k_Fa^*$ is the weak-scattering side.

A second density shows another restriction. At $10^{19}\ \mathrm{cm^{-3}}$, $b=0.797/10^{1/3}\approx0.37$ and $F\approx0.045$, so (\ref{mu}) would give about $1.2\times10^3\ \mathrm{cm^2/Vs}$. But $E_F=0.074/10^{2/3}\approx0.016$ eV is then below the 300 K thermal energy of 0.0259 eV. The zero-temperature formula does not describe that material at room temperature.

The permittivity enters through $\varepsilon^2$ and through $b\propto\varepsilon$. At fixed density and masses its exponent is $2-b^2/[(1+b)^2F]\approx0.62$. A 5\% error in $\varepsilon$ therefore changes $\mu$ by about 3\%, far too little to explain the discrepancy.

\section*{Beyond Born scattering}

The Born rate contains $|\tilde U|^2$ and cannot distinguish attraction from repulsion. Phase shifts can. The scattering amplitude is
\[
f(\theta)=\frac1{k}\sum_l(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(\cos\theta).
\]
In $\int|f|^2(1-\cos\theta)\,d\Omega$, use Legendre orthogonality and $(2l+1)cP_l=(l+1)P_{l+1}+lP_{l-1}$. With $A_l=e^{i\delta_l}\sin\delta_l$, this gives
\begin{align*}
\sigma_{\rm tr}&=\frac{4\pi}{k^2}\sum_l\left[(2l+1)|A_l|^2-2(l+1)\operatorname{Re}(A_l^*A_{l+1})\right]\\
&=\frac{4\pi}{k^2}\sum_l(l+1)|A_l-A_{l+1}|^2\\
&=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{align*}
The second line follows by splitting $2l+1=(l+1)+l$ and shifting the index of the $l$ part. The third uses $A_l=(e^{2i\delta_l}-1)/(2i)$.

For the same screening length, the attractive donor gives $238\ \mathrm{cm^2/Vs}$ and a repulsive centre $582\ \mathrm{cm^2/Vs}$; the Born value of 386 lies between them. Attraction strengthens the scattering here. The coupling $2/(k_Fa^*)\approx1.3$ is not small, so a sizeable correction is no surprise.

The stronger response also changes the screening. In a large sphere of radius $R$, the radial condition $kR-l\pi/2+\delta_l=\pi\nu$, with integer $\nu$, shows that a phase shift adds $\delta_l/\pi$ states below $k_F$ for each angular, spin and valley channel. Neutrality requires
\[
Z=\frac{12}{\pi}\sum_l(2l+1)\delta_l(k_F)=1.
\]
With every $\delta_l$ chosen to vanish at $k=0$, this form assumes no bound state. The zero-energy $s$ wave, integrated outward to $20a^*$, has no node and is still rising, as required.

Linear screening satisfies this Friedel condition to first order. To see this, let $u$ be the full radial wave, with unit amplitude at large $r$, and $s=krj_l(kr)$ the free one. Their equations give $(su'-us')'=2m_dUus$. Integrating to large $r$ yields $-k\sin\delta_l=2m_d\int Uus\,dr$. Replacing $u$ by $s$ gives
\[
\delta_l\approx-2m_dk\int_0^\infty Uj_l^2(kr)r^2dr .
\]
Since $\sum_l(2l+1)j_l^2=1$, the sum is $-m_dk\tilde U(0)/(2\pi)=2m_dk/(\varepsilon q_s^2)$. At $k_F$ this equals $\pi/12$, so $Z=1$ to this order.

The full phase shifts instead give $Z=1.20$: the donor would attract 20\% too much charge. Keeping the Yukawa form but shortening the screening length to 0.515 nm restores $Z=1$. The mobility then becomes $315\ \mathrm{cm^2/Vs}$, or 0.815 times the Born value. Correcting the scattering without the screening would have exaggerated the reduction.

\section*{Screening at finite wave number}

Thomas--Fermi theory uses the long-wavelength response for all momentum transfers up to $2k_F$. Static perturbation theory gives, relative to that response,
\[
L=\frac{24}{g}\,\mathrm P\!\!\int_{k<k_F}\frac{d^3k}{(2\pi)^3}
\frac1{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .
\]
The factor 24 contains spin, valleys and the two equal terms in which either state is occupied. The energy difference is $(kqc+q^2/2)/m_d$. After the angular integral, with $x=q/(2k_F)$ and $t=k/k_F$,
\begin{align*}
L(x)&=\frac1{2x}\int_0^1t\ln\left|\frac{x+t}{x-t}\right|dt\\
&=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right|.
\end{align*}
The second line follows by parts, with $(t^2-x^2)/2$ as the antiderivative of $t$; the remaining integrand is then constant.

Replacing $q_s^2$ by $q_s^2L$ lowers the mobility to $268\ \mathrm{cm^2/Vs}$ in the Born approximation, a factor of 0.694. At $q=k_F$, $L=0.912$, but at $q=2k_F$ it is $1/2$. For direct backscattering the squared potential rises by $[(1+b)/(1/2+b)]^2\approx1.9$. These are the collisions with the largest transport weight.

\section*{Temperature, anisotropy and other scattering}

At finite temperature the current at energy $E$ is weighted by the density of states, the squared velocity and $-f'$, where $f$ is the Fermi function. The first two vary as $E^{1/2}$ and $E$, so
\[
\langle\tau\rangle=\frac{\int_0^\infty\tau(E)E^{3/2}(-f')dE}{\int_0^\infty E^{3/2}(-f')dE}.
\]
At 300 K and fixed density, the chemical potential is 0.0652 eV and the screening length, from the thermal $dn/d\zeta$ with $\zeta$ the chemical potential, is 0.603 nm. The mobility becomes $356\ \mathrm{cm^2/Vs}$.

The real valleys are ellipsoids. In the scaled coordinates the Fermi surface is a sphere, but the momentum transfer keeps its anisotropy: $q^2=\sum_i(m_i/m_d)(\Delta\kappa_i)^2$. Solving the linear Boltzmann equation with this potential gives $\tau_l=87.7$ fs and $\tau_t=55.1$ fs. Then
\[
\frac13\left(\frac{87.7}{0.92}+\frac{2\times55.1}{0.19}\right)\approx225\ \mathrm{fs},
\]
against $56.7/0.258\approx220$ fs for the isotropic estimate. The mobility is $396\ \mathrm{cm^2/Vs}$. The long $\tau_l$ has little effect because it is divided by the heavy mass. This factor of 1.02 belongs to Thomas--Fermi screening. With the Lindhard response of six ellipsoidal valleys, the same Boltzmann equation gives $247\ \mathrm{cm^2/Vs}$ against 268 for spherical valleys, a factor of 0.92.

For phonons, take a rough lightly doped lattice mobility of $1400\ \mathrm{cm^2/Vs}$ and an acoustic-type law $\tau\propto E^{-1/2}$. The nondegenerate average of $(E/k_BT)^{-1/2}$ is
\[
\frac{\int_0^\infty ye^{-y}dy}{\int_0^\infty y^{3/2}e^{-y}dy}=\frac4{3\sqrt\pi}.
\]
At the Fermi energy the lattice mobility is therefore $1400(3\sqrt\pi/4)/\sqrt{2.86}\approx1100\ \mathrm{cm^2/Vs}$. Adding rates gives $(1/386+1/1100)^{-1}\approx286\ \mathrm{cm^2/Vs}$.

The donor core can also transfer electrons between valleys. Suppose it couples every pair of valleys by the same energy $-\Delta$. The symmetric donor level lies at $-5\Delta$ and the others at $+\Delta$, so a splitting of roughly 0.012 eV, typical of phosphorus, gives $\Delta=0.002$ eV. A hydrogenic envelope has density $1/(\pi a^{*3})$ at the donor, hence a contact strength $W=\pi a^{*3}\Delta\approx0.045\ \mathrm{eV\,nm^3}$. For comparison, $|\tilde U(0)|=1/g=2E_F/(3n)\approx0.49\ \mathrm{eV\,nm^3}$. The angular mean of $(1-c)|\tilde U|^2$ is $2F\tilde U(0)^2/b^2$, so five final valleys give
\[
\frac{\text{intervalley rate}}{\text{Born rate}}=\frac{5W^2b^2}{2F\tilde U(0)^2}\approx0.09 .
\]
The mobility becomes $354\ \mathrm{cm^2/Vs}$. This is a size estimate, since the true donor state differs from the hydrogenic one. It is also a plane-wave estimate and probably a low one. The attractive donor raises $|\psi(0)|^2$ at $k_F$ by a factor of 2.7 in the Thomas--Fermi potential and 3.3 in the Friedel-adjusted Lindhard potential used below. A contact rate scales as the square of this gain, which would lift the ratio to about 0.7 to 1.0. It also depends on the donor: for arsenic, with a splitting of about 0.022 eV, the same estimate gives a ratio of about 0.3. It also leaves out the core's action within a valley. An attractive contact term of the same strength $W$ there would add to $\tilde U$ before squaring and raise the plane-wave Born rate by about 29\%, more than the plane-wave intervalley part.

Nonparabolicity, with a rough coefficient of $0.5\ \mathrm{eV^{-1}}$, raises the mass at $E_F$ by about 7\%. If both masses rise together at fixed $k_F$, (\ref{mu}) gives an exponent of $-0.62$ and a mobility reduction of about 4\%.

\section*{What remains of the discrepancy}

None of the sized effects alone closes the gap. Multiplying the six mobility factors for Friedel-adjusted phase shifts, Lindhard screening, temperature, anisotropy, phonons and intervalley scattering gives
\[
386(0.815)(0.694)(0.923)(1.02)(0.740)(0.916)
\approx1.4\times10^2\ \mathrm{cm^2/Vs}.
\]
The overestimate falls from a factor of 3.9 to about 1.4. The product is crude: the first two factors both alter the screening, and temperature changes all the scattering rates. For the first two, phase shifts of a Lindhard-screened donor, with $q_s^2$ rescaled to restore $Z=1$, give about $201\ \mathrm{cm^2/Vs}$, whereas multiplying the separate factors gives 218. At fixed phonon and intervalley rates it also exaggerates their effects, since their factors were found relative to the smaller Born rate; the plane-wave intervalley rate itself, however, is probably too small. Repeating the joint phase-shift calculation at 300 K, with the thermal Lindhard response and the phase shifts in $Z$ integrated over $E>0$ with weight $-f'$ (not divided by the total weight, about 0.93), gives about $171\ \mathrm{cm^2/Vs}$. Carrying over the Thomas--Fermi anisotropy factor makes this about 175; adding the phonon and plane-wave intervalley rates at $E_F$ gives
\[
\left(\frac1{175}+\frac1{1100}+\frac{0.092}{386}\right)^{-1}\approx1.5\times10^2\ \mathrm{cm^2/Vs},
\]
which leaves a factor of about 1.5. Measured by scattering rate, $1/\mu$, these corrections supply a little over half of what the Born model lacks if the true mobility is $100\ \mathrm{cm^2/Vs}$, but only about 30 to 45\% if it is 60 to 80. They are size estimates, not parts of a complete theory, and the total is soft. Adding the rates energy by energy inside the thermal average gives about 142 instead of 146. The Lindhard anisotropy factor of 0.92 would replace 175 by about 158 and lower the displayed sum to about 134. Multiplying the intervalley rate by the squared gain in $|\psi(0)|^2$ lowers the 142 to about 106 for phosphorus and 64 for arsenic, although a first-order treatment of the core is then doubtful.

The picture of separate donors also needs care. The length $N^{-1/3}$ is 2.15 nm, and the mean nearest-neighbour distance of randomly placed donors is only 1.19 nm, whereas the Fermi wavelength is 7.95 nm. For independent random positions, interference terms average to zero in the single-scattering rate at nonzero $q$; correlated positions would change that. The Born mean free path $\ell$ gives $k_F\ell=12.8$, but it is too long by the same factor as the mobility. Mobilities of 60 to $100\ \mathrm{cm^2/Vs}$ correspond to $k_F\ell\approx2$ to 3.3, so multiple-scattering corrections need not be small.

Densities near $10^{20}\ \mathrm{cm^{-3}}$ occur in heavily doped contact regions of silicon devices. At fixed carrier density and layer thickness, sheet resistance varies as $1/\mu$, so using the Born mobility there would underestimate it by a factor of about 3.9 relative to the rough measured mobility. Real layers may also break the assumption $n=N$. If a fraction $\alpha$ of the donors supplies carriers, the resistance rises by a further $1/\alpha$ at fixed mobility. The core's action within a valley, donor clustering, the change of mobility with incomplete activation, electron--electron scattering and coherent multiple scattering are not included; whether they account for what remains is left open by this estimate. For phosphorus that is a factor between about 1.0 and 1.5 against $100\ \mathrm{cm^2/Vs}$, depending mainly on how intervalley scattering is treated. At the low end, which combines the enhanced intervalley rate with the Lindhard anisotropy factor, no gap is left against that value. The factor is larger against the lower measured values. The program prints the main values.

\section*{Computed results}
\begin{verbatim}
Donor density: 1e+20 cm^-3
Longitudinal mass (rough): 0.92 m_e
Transverse mass (rough): 0.19 m_e
Relative permittivity (rough): 11.7
Density-of-states mass, one valley: 0.321 m_e
Conductivity mass: 0.258 m_e
Effective Bohr radius: 1.93 nm
Fermi wave number: 0.79 nm^-1
Fermi energy: 0.074 eV
Thermal energy at 300 K: 0.0259 eV
Fermi energy / thermal energy: 2.86
Thomas-Fermi wave number: 1.77 nm^-1
Thomas-Fermi screening length: 0.565 nm
b: 0.797
F(b): 0.143
Born transport cross section: 0.619 nm^2
Fermi velocity: 0.285 nm/fs
Born relaxation time: 56.7 fs
Mean free path: 16.1 nm
kF times mean free path: 12.8
Born mobility, atomic units: 9080 a.u.
Born mobility: 386 cm2/Vs
Measured mobility (rough input): 100 cm2/Vs
Born / rough measured: 3.9
Donor spacing N^(-1/3): 2.15 nm
Fermi wavelength: 7.95 nm
N^(1/3) times effective Bohr radius: 0.894
s phase shift, attractive: 0.243 rad
Friedel charge with q_TF: 1.2
Phase-shift mobility, attractive: 238 cm2/Vs
Phase-shift mobility, repulsive: 582 cm2/Vs
Friedel-adjusted screening length: 0.515 nm
Mobility, phase shifts + Friedel: 315 cm2/Vs
Lindhard factor at q = kF: 0.912
Mobility, Lindhard screening: 268 cm2/Vs
Chemical potential at 300 K: 0.0652 eV
Screening length at 300 K: 0.603 nm
Mobility, 300 K electron gas: 356 cm2/Vs
Longitudinal relaxation time: 87.7 fs
Transverse relaxation time: 55.1 fs
Mobility, anisotropic valleys: 396 cm2/Vs
Lattice mobility, dilute (rough input): 1.4e+03 cm2/Vs
Lattice mobility moved to EF: 1.1e+03 cm2/Vs
Mobility, with phonons: 286 cm2/Vs
Valley-orbit splitting (rough input): 0.012 eV
Intervalley / Born rate: 0.092
Mobility, with intervalley: 354 cm2/Vs
Nonparabolicity (rough input): 0.5 eV^-1
Relative mass rise at EF: 0.074
Mobility factor, Friedel: 0.815
Mobility factor, Lindhard: 0.694
Mobility factor, 300 K: 0.923
Mobility factor, anisotropy: 1.02
Mobility factor, phonon: 0.74
Mobility factor, intervalley: 0.916
Crude combined mobility: 1.4e+02 cm2/Vs
Combined / rough measured: 1.4
\end{verbatim}
